# Does a stretched high-frequency C-V curve prove interface traps?

## Question

I measured the high-frequency capacitance-voltage curve of a MOS capacitor: 10 nm of SiO$_2$ on p-type silicon doped to $10^{16}$ cm$^{-3}$. The fall from accumulation to inversion is more gradual than the calculated ideal curve. If I convert the stretch into an interface trap density, I get about $10^{12}$ cm$^{-2}$eV$^{-1}$ near flat band.

My reasoning is that fixed oxide charge can only shift the curve sideways, whereas traps change their charge during the sweep and so stretch it. Does the stretch therefore prove that the traps exist? If not, can the same curve still tell me anything about them?

## Answer

The weak point is "fixed charge can only shift the curve". That holds for a capacitor with the same fixed charge density everywhere. If the density varies over the gate area, different patches are shifted by different amounts, and the measured sum is broader than any one of them. No charge in the oxide or at its interface has to change during the sweep. The broadening does have a different shape from that caused by evenly spread traps with a constant density in energy, so the curve is not useless as evidence.

### One uniform, trap-free capacitor

Let $\psi$ be the band bending at the silicon surface, positive in depletion, and let $u=\psi/\phi_t$ with $\phi_t=kT/q$. I assume uniform doping $N_A$ and Boltzmann statistics. With $r=(n_i/N_A)^2$, the hole and electron densities at a depth where the bending is $u$ are $N_Ae^{-u}$ and $rN_Ae^{u}$. Poisson's equation, with the bulk neutral, is

$$L_D^2\,\frac{d^2u}{dx^2}=1-e^{-u}+r(e^{u}-1),\qquad L_D^2=\frac{\varepsilon_s\phi_t}{qN_A}.$$

Multiply by $2\,du/dx$ and integrate from the bulk, where $u$ and its derivative vanish:

$$\left(L_D\frac{du}{dx}\right)^2=F^2,\qquad F^2=2\left[e^{-u}+u-1+r(e^u-u-1)\right].$$

Give $F$ the sign of $u$. The bending decays into the silicon, so $L_D\,du/dx=-F$. By Gauss's law the gate charge that balances the silicon charge is $Q=\varepsilon_s\phi_tF/L_D$ per area. Adding the drop across the oxide,

$$V_G-V_{FB}=\psi+\frac{Q}{C_{ox}}=\phi_t(u+\gamma F),\qquad \gamma=\frac{\varepsilon_s}{L_DC_{ox}}. \tag{1}$$

For the high-frequency response, let the holes follow the ac signal and hold the electrons in place. A small change $\delta u$ then obeys $L_D^2\,\delta u''=e^{-u}\delta u$. Define $y=-L_D\,\delta u'/\delta u$. Differentiating gives $L_D\,dy/dx=y^2-e^{-u}$, and dividing by $L_D\,du/dx=-F$ gives

$$\frac{dy}{du}=\frac{e^{-u}-y^2}{F}. \tag{2}$$

The silicon capacitance is $C_s=\varepsilon_sy/L_D$. It is in series with the oxide, so

$$c=\frac{C}{C_{ox}}=\frac{C_s}{C_{ox}+C_s}=\frac{\gamma y}{1+\gamma y}. \tag{3}$$

Equations (1) to (3) define the ideal curve $c_0(V_G-V_{FB})$. At flat band $y=1$. For your capacitor at 300 K, $L_D=40.9$ nm, $C_{ox}=0.3453$ µF/cm$^2$ and $\gamma=0.7338$, so $c=0.7338/1.7338=0.423$ there.

### Patches in parallel

A sheet of positive fixed charge $qN_i$ at the oxide-silicon interface shifts the flat-band voltage to

$$V_i=\phi_{ms}-\frac{qN_i}{C_{ox}}.$$

Let patch $i$ occupy a fraction $a_i$ of the area. All patches share one gate, so their charges add at equal gate voltage, and so do their capacitances:

$$\bar c(V_G)=\sum_i a_i\,c_0(V_G-V_i),\qquad \sum_i a_i=1. \tag{4}$$

Now ask how much capacitance is lost when the gate moves by a fixed amount $\ell$:

$$\bar c(V_G)-\bar c(V_G+\ell)=\sum_i a_i\left[c_0(V_G-V_i)-c_0(V_G+\ell-V_i)\right].$$

Each bracket is at most the largest drop the ideal curve has in any window of length $\ell$, so the weighted average is too. Dividing by $\ell$ and letting $\ell\to0$,

$$\max|\bar c\,'|\le\max|c_0'|.$$

If the ideal curve has a single steepest point, the inequality is strict as soon as the $V_i$ differ, because the patches cannot all be at that point together. This is the counterexample: a broadened step with no interface trap in the model.

I use slope rather than the variance of $dc/dV$ for a reason. In strong accumulation $F\simeq-\sqrt2\,e^{-u/2}$ and $y\simeq|F|/2$, so $\gamma y\simeq|V_G-V_{FB}|/(2\phi_t)$ and $1-c_0\simeq2\phi_t/|V_G-V_{FB}|$. The derivative falls as the inverse square of the voltage, and its second moment diverges.

If the $V_i$ lie much farther apart than the width of the ideal step, the curve becomes a staircase. Its steepest slope then approaches the largest $a_i$ times the ideal one.

### What traps do instead

Take a laterally uniform capacitor with a constant trap density $D$ per area and energy. Raising the surface bending by $\psi$ lowers the trap levels relative to the Fermi level, and $D\psi$ more electrons are captured per area (with $\psi$ in volts and $D$ per eV), as long as the Fermi level stays several $kT$ from the band edges. The gate must supply the balancing charge $qD\psi$:

$$V_G-V_{FB}=V_0(\psi)+d\,\psi,\qquad d=\frac{qD}{C_{ox}}, \tag{5}$$

where $V_0(\psi)$ is the right-hand side of (1). If the traps cannot follow the ac signal, $c$ at a given $\psi$ is unchanged. Traps stretch the voltage axis; patches average the capacitance. By the chain rule the slope is

$$\frac{dc}{dV_G}=c_0'\,\frac{dV_0/d\psi}{dV_0/d\psi+d}, \tag{6}$$

with $dV_0/d\psi=1+C_s/C_{ox}$ until minority carriers matter. Since $d\ge0$, the slope at a given capacitance is never steeper than ideal.

### Numbers for your oxide

Choose charges of $2$, $5$ and $8\times10^{11}$ cm$^{-2}$ on 25, 50 and 25 % of the area, and $\phi_{ms}=-0.90$ V. A step of $3\times10^{11}$ cm$^{-2}$ shifts the curve by $qN/C_{ox}=0.139$ V. The flat-band voltages are $-0.993$, $-1.132$ and $-1.271$ V, with mean $-1.132$ V and standard deviation 98 mV.

I integrated (2) numerically and formed the average (4). For comparison I took a trap capacitor with its flat band at the same mean voltage, and adjusted $D$ until its steepest slope equalled that of the patches. Its trap charge came from Fermi occupation integrated over a 1.12 eV gap. Let $v$ be the gate voltage measured from the mean flat-band voltage.

| $v$ (V) | ideal $c$ | patches | traps |
|---:|---:|---:|---:|
| −0.40 | 0.849 | 0.841 | 0.825 |
| −0.20 | 0.727 | 0.703 | 0.689 |
| 0.00 | 0.423 | 0.435 | 0.423 |
| 0.20 | 0.195 | 0.215 | 0.228 |
| 0.44 | 0.129 | 0.131 | 0.152 |
| 0.80 | 0.094 | 0.095 | 0.112 |

The steepest slope drops from 1.85 V$^{-1}$ for the ideal curve to 1.47 V$^{-1}$ for the patches, a loss of 21 %. The gate span between $c=0.70$ and $c=0.25$ grows from 297 to 352 mV. The matched trap capacitor has $d=0.500$, or

$$D=\frac{0.500\times0.3453\times10^{-6}}{1.602\times10^{-19}}\simeq1.1\times10^{12}\ \text{cm}^{-2}\text{eV}^{-1}.$$

So a reading like yours can come from a capacitor whose true trap density is zero. The two broadened curves are not identical, however: the trap curve spans 375 mV between the same capacitances, and it stays well above the patch curve in depletion.

### Reading the stretch point by point

The usual conversion (Terman's method) compares the measured and ideal gate voltages at equal capacitance. Their difference $\Delta V$ is assigned to traps, so that $D_{app}=(C_{ox}/q)\,d\Delta V/d\psi$. For the patches, equal capacitance means $\bar c(V)=c_0(V_0(\psi))$. Differentiating with respect to $\psi$ gives $\bar c\,'\,dV/d\psi=c_0'\,dV_0/d\psi$, hence

$$D_{app}=\frac{C_{ox}}{q}\left(\frac{c_0'}{\bar c\,'}-1\right)\frac{dV_0}{d\psi}. \tag{7}$$

The reading is positive where the patch curve is shallower than the ideal one at the same capacitance, and negative where it is steeper. At the capacitance of the ideal curve's steepest point it must be positive, by the slope inequality. Applied to the trap-free patches, the method returns:

| $\psi$ (V) | $D_{app}$ (cm$^{-2}$eV$^{-1}$) |
|---:|---:|
| −0.05 | $8.8\times10^{11}$ |
| 0.00 | $1.0\times10^{12}$ |
| 0.05 | $5.6\times10^{11}$ |
| 0.15 | $-1.6\times10^{11}$ |
| 0.35 | $-1.0\times10^{11}$ |

A negative density of states is impossible. If the ideal curve is correct, the traps are spread evenly over the area and no trap follows the ac signal, a negative reading therefore rules out an explanation by traps alone. Unevenly spread traps can hold different charges in different places and so act as shifted patches themselves. The last condition matters too: traps that follow the signal near flat band but not deeper in depletion add capacitance in the first range but not in the second, which can also make the reading negative.

For a small spread $\sigma$ the origin of the sign change is visible. Expanding (4) about the mean flat band removes the linear term and leaves $\bar c\simeq c_0+\tfrac12\sigma^2c_0''$. Equal capacitance then requires $c_0'\,\Delta V+\tfrac12\sigma^2c_0''=0$, so

$$\Delta V\simeq-\frac{\sigma^2}{2}\frac{c_0''}{c_0'}.$$

The shift follows the curvature of the ideal curve, not a charge that accumulates with band bending. It need not keep growing with $\psi$.

### How patches and constant-density traps differ in depletion

In depletion, with $e^{-u}$ and the minority terms negligible, $F^2=2(u-1)$. To find $y$, note that with $r$ neglected $F\,dF/du=1-e^{-u}$. Differentiating once more gives $(dF/du)^2+F\,d^2F/du^2=e^{-u}$, so $y=dF/du$ solves (2), and it equals 1 at flat band as required. In depletion this becomes $y=1/F$. From (3), $1/c_0=1+F/\gamma$. Squaring,

$$\frac1{c_0^2}=1+\frac{2F}{\gamma}+\frac{F^2}{\gamma^2}=1+\frac{2}{\gamma^2}(u+\gamma F-1).$$

With (1) this is a straight line in gate voltage:

$$\frac1{c_0^2}=1+a(V_G-V_{FB}-\phi_t),\qquad a=\frac{2}{\gamma^2\phi_t}=\frac{2C_{ox}^2}{q\varepsilon_sN_A}. \tag{8}$$

Here $a=143.7$ V$^{-1}$. Suppose all patches are in depletion at the same gate voltage, and put $X_i=1+a(V_G-V_i-\phi_t)$. Then $\bar c=\langle X^{-1/2}\rangle$, where the brackets denote the area average, and

$$\frac{d}{dV_G}\frac1{\bar c^{\,2}}=-\frac{2\bar c\,'}{\bar c^{\,3}}=a\,\frac{\langle X^{-3/2}\rangle}{\langle X^{-1/2}\rangle^3}\ge a.$$

The inequality holds because the cube is convex for positive numbers, so the mean of the cubes is at least the cube of the mean. Patches make this line steeper. Traps make it shallower, by the factor in (6).

At $v=0.44$ V the three values of $X$ are 40.5, 60.5 and 80.5. Their inverse square roots are 0.1571, 0.1286 and 0.1114, with area average 0.1314. The mean cube is $2.378\times10^{-3}$ and the cube of the mean is $2.270\times10^{-3}$. The patch slope is therefore $143.7\times2.378/2.270\simeq150.5$ V$^{-1}$; differentiating the full curve gives 150.4.

For the trap capacitor $c=0.152$, so $dV_0/d\psi=1+0.152/0.848=1.18$. The slope is $143.7\times1.18/1.68\simeq101$ V$^{-1}$. Patches thus change the slope by +5 % and traps by −30 %, for the same steepest slope of the step. The second figure belongs to a trap density that is constant in energy. In depletion the Fermi level at the surface lies a few tenths of an eV higher in the gap than at flat band. Traps concentrated near the flat-band level can therefore broaden the step and still leave this line almost at its ideal slope.

The comparison needs an independent value of the doping. Since $a\propto1/N_A$, fitting the doping to this same line would hide either change almost completely. The patch line is slightly curved, but between $v=0.30$ and $0.60$ V a refitted straight line still reproduces the patch capacitance to within 0.4 %.

### A second measurement

Measure also at a frequency, or a sweep rate, low enough for traps and minority carriers to follow. In depletion the traps then add $qD$ in parallel with $C_s$. Converting each curve with $C_s=C_{ox}c/(1-c)$ and subtracting gives $qD$. For trap-free patches in depletion the low- and high-frequency capacitances agree patch by patch, so their averages agree as well.

At $v=0.44$ V the calculated difference corresponds to $1.1\times10^{12}$ cm$^{-2}$eV$^{-1}$ for the trap capacitor and about $5\times10^6$ for the patches, which is negligible. At $v=0.70$ V the patches give a false $3\times10^{10}$, against $1\times10^9$ for the uniform trap-free capacitor. The patch with the most positive charge is then 0.84 V past its own flat band, and its minority carriers contribute to the low-frequency curve. Use this difference only where every patch is still in depletion.

### How far this carries over to a real capacitor

**Patch size.** Equation (4) needs wide patches. For a charge pattern of lateral wavenumber $k$, the term $e^{-u}$ in (2) becomes $e^{-u}+k^2L_D^2$, and the oxide capacitance becomes $\varepsilon_{ox}k\coth(kt_{ox})$. The surface potential modulation is reduced by the ratio of the total capacitance at $k=0$ to that at $k$. At $v=0.44$ V, taking the fundamental wave of stripes 0.2, 1 and 10 µm wide, 77 %, 98 % and nearly 100 % survives. Much finer charge variations are smoothed out by the electrostatics and cannot be treated as separate capacitors.

**Frequency.** The trap curve above assumes that no trap follows the ac signal. With a rough capture cross-section of $10^{-16}$ cm$^2$ and a thermal velocity of $10^7$ cm/s, traps at flat band follow up to about $\sigma_cv_{th}N_A/2\pi\simeq1.6$ MHz. A 1 MHz measurement is then not in the high-frequency limit near flat band, and real traps would add capacitance there. With this estimate the matched traps leave the steepest slope at 1 MHz within about 3 % of the ideal value, and the Terman reading at flat band is not near $10^{12}$ cm$^{-2}$eV$^{-1}$. Instead the reading swings from about $3\times10^{12}$ at $\psi=-0.05$ V to about $-3\times10^{11}$ at $\psi=0.03$ V. Traps of this density give a steady reading near their true density across flat band only if they are much too slow for the ac signal, through a smaller capture cross-section or a higher measuring frequency. The matched $D$ is a number for that limit. At $v=0.44$ V the corresponding frequency is about 0.14 kHz, so the depletion comparison is safe at 1 MHz. The trap-free patch curve does not depend on this estimate.

**Materials and carriers.** The chosen charges suit a poor or stressed oxide; a good annealed thermal oxide has considerably less charge, and a trap density far below $10^{12}$ cm$^{-2}$eV$^{-1}$. At $v=-1.2$ V the surface hole density in the most strongly accumulated patch is comparable to the valence-band effective density of states, so Boltzmann statistics are only approximate there. Quantum confinement of the holes is also sizeable: the layer thickness is equivalent to roughly 0.8 nm of oxide, estimated for a triangular well with hole mass 0.3. The real accumulation plateau therefore lies roughly 5 % below the classical one (4 to 6 %, depending on the hole mass assumed), which matters if you extract $C_{ox}$ from it. At the steepest point of the ideal curve the hole density is below $10^{-3}$ of the effective density of states, and Boltzmann statistics are adequate. Letting the minority carriers redistribute in depth raises the inversion capacitance by about 1 % at $v\approx1.1$ V, and by 2 to 3 % in stronger inversion.

For your sample, then, the stretch near flat band is compatible with traps too slow to follow the ac signal, with patches, or with both. Check the slope of $1/c^2$ in depletion against an independently known doping, and compare low- and high-frequency curves in the same region. A clearly shallower line together with a low-frequency excess speaks for traps at the energies reached in depletion. A line steeper by a few percent with no excess fits patches, but only if the doping is known more accurately than that. Neither result excludes traps confined to energies near the flat-band level. For those, look for a change of capacitance with frequency near flat band, after correcting for series resistance: trap-free patches give none. The frequencies must reach from well below to well above the highest one that the traps can follow. With the rough capture estimate above and the matched trap density, the flat-band capacitance falls by only about 2 % between 1 kHz and 1 MHz, and most of the fall comes at higher frequencies. A nearly constant capacitance up to 1 MHz therefore does not exclude such traps.
